# Choosing the Verlet Time Step for Planar Ion Channelling: test program

```python
"""Planar channelling: physical dechannelling versus numerical energy error.

Result under test: velocity Verlet with physical momentum kicks obeys
  E_n = E_0 + sum(W) + R_n,
  R_n = -h^2 (G_n-G_0) + sum(h^2 U'' W/(6m)) + O(h^4),
  G = p^2 U''/(12m^2) - U'^2/(24m).
x, p: transverse position and momentum; m: ion mass; h: time step;
U: continuum potential; E: transverse energy; W: work of a scattering kick.
The ion has constant longitudinal speed. Scattering is local and electronic.
All internal quantities are SI. The parameters define a model, not a material.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

eV = const.e
nm = 1e-9
um = 1e-6
mass = const.m_p
charge2 = const.e**2 / (4 * math.pi * const.epsilon_0)
Z_ion, Z_atom = 1, 20
screen = 0.02 * nm
spacing = 0.20 * nm
areal = 10 / nm**2
beam_energy = 1e7 * eV
speed = math.sqrt(2 * beam_energy / mass)
x_entry = 0.04 * nm
x_critical = spacing / 2 - screen

u0 = (2 * math.pi * areal * Z_ion * Z_atom * charge2 * screen
      / math.sinh(spacing / (2 * screen)))
density0 = u0 / (4 * math.pi * Z_ion * charge2 * screen**2)
coulomb_log = math.log(screen * const.m_e * speed / const.hbar)
# Momentum variance per depth at the channel centre.
variance0 = (4 * math.pi * density0 * Z_ion**2 * charge2**2
             * coulomb_log / speed**2)


def potential(x):
    return u0 * (np.cosh(x / screen) - 1)


E_entry = float(potential(x_entry))
E_critical = float(potential(x_critical))
barrier = float(potential(spacing / 2))

# Potential from direct area averages of screened Coulomb atoms.
def plane_sum(x):
    total = 0.0
    for j in range(-4, 4):
        distance = abs(x / screen - (j + 0.5) * spacing / screen)
        def integrand(rho):
            r = math.hypot(rho, distance)
            return 2 * math.pi * rho * math.exp(-r) / r
        total += quad(integrand, 0, 60, epsabs=1e-12, limit=200)[0]
    return areal * Z_ion * Z_atom * charge2 * screen * total


direct_potential = plane_sum(x_entry) - plane_sum(0.0)
assert abs(direct_potential / E_entry - 1) < 1e-6

# The density inferred from Poisson's equation must contain all electrons.
nodes, weights = np.polynomial.legendre.leggauss(60)
x_nodes = nodes * spacing / 2
electron_area = np.sum(weights * density0 * np.cosh(x_nodes / screen)) * spacing / 2
assert abs(electron_area / (areal * Z_atom) - 1) < 1e-10

# Scattering variance from impulses integrated over impact parameter and angle.
impulse_integral = quad(lambda s: (1 + s*s)**(-1.5), -np.inf, np.inf)[0]
b_min = const.hbar / (const.m_e * speed)
log_b = 0.5 * (nodes + 1) * math.log(screen / b_min) + math.log(b_min)
b = np.exp(log_b)
impulse = Z_ion * charge2 * impulse_integral / (b * speed)
angles = (np.arange(64) + 0.5) * 2 * math.pi / 64
angular = np.sum(np.cos(angles)**2) * 2 * math.pi / 64
direct_variance = (density0 * angular * np.sum(weights * b**2 * impulse**2)
                   * math.log(screen / b_min) / 2)
assert abs(direct_variance / variance0 - 1) < 1e-7


def free_verlet(step, energy, depth):
    """Unkicked motion from the centre; returns raw and corrected energies."""
    h = step / speed
    x, p = 0.0, math.sqrt(2 * mass * energy)
    force = 0.0
    count = int(round(depth / step))
    raw = np.empty(count + 1)
    corrected = np.empty(count + 1)
    for i in range(count + 1):
        c = math.cosh(x / screen)
        raw[i] = p*p / (2*mass) + u0 * (c - 1)
        curvature = u0 * c / screen**2
        G = p*p * curvature / (12*mass**2) - force**2 / (24*mass)
        corrected[i] = raw[i] + h*h*G
        if i < count:
            p += h * force / 2
            x += h * p / mass
            force = -u0 / screen * math.sinh(x / screen)
            p += h * force / 2
    return raw, corrected


near_energy = E_critical - 0.05 * eV
free_steps = [10*nm, 5*nm, 2.5*nm]
raw_error, corrected_error, raw_peak = [], [], []
for step in free_steps:
    raw, corrected = free_verlet(step, near_energy, 200*um)
    raw_error.append(np.max(np.abs(raw - raw[0])))
    corrected_error.append(np.max(np.abs(corrected - corrected[0])))
    raw_peak.append(np.max(raw))
    if step == free_steps[0]:
        part = len(raw) // 10
        mean_shift = np.mean(raw[-part:]) - np.mean(raw[:part])
raw_order = math.log2(raw_error[1] / raw_error[2])
corrected_order = math.log2(corrected_error[1] / corrected_error[2])
assert abs(raw_order - 2) < 0.15
assert abs(corrected_order - 4) < 0.4
assert corrected_error[0] < 0.5 * raw_error[0]
assert abs(mean_shift) < 0.05 * raw_error[0]
assert raw_peak[0] > E_critical > raw_peak[1]


def orbit_integrals(energy):
    """Closed-orbit action, scattering integral and mean squared force."""
    turn = screen * math.acosh(1 + energy / u0)
    phi = (np.arange(400) + 0.5) * math.pi / 800
    x = turn * np.sin(phi)
    dx = turn * np.cos(phi) * math.pi / 800
    p = np.sqrt(2 * mass * (energy - potential(x)))
    action = 4 * np.sum(p * dx)
    scattering = 4 * np.sum(variance0 * np.cosh(x / screen) * p * dx)
    force = u0 / screen * np.sinh(x / screen)
    mean_force2 = np.sum(force**2 * dx / p) / np.sum(dx / p)
    return action, scattering, mean_force2


energy_nodes = E_entry + (nodes + 1) * (E_critical - E_entry) / 2
energy_weights = weights * (E_critical - E_entry) / 2
orbits = np.array([orbit_integrals(E) for E in energy_nodes])
theory_depth = 2 * mass * np.sum(energy_weights * orbits[:, 0] / orbits[:, 1])
euler_integral = mass * speed**2 * np.sum(energy_weights / orbits[:, 2])


def euler_depth(step):
    h = step / speed
    x, p, depth = x_entry, 0.0, 0.0
    for _ in range(1000000):
        force = -u0 / screen * math.sinh(x / screen)
        x, p = x + h * p / mass, p + h * force
        depth += step
        energy = p*p / (2*mass) + u0 * (math.cosh(x / screen) - 1)
        if energy >= E_critical:
            return depth
    raise RuntimeError("Euler trajectory did not cross the threshold")


euler_steps = [0.5*nm, 0.25*nm]
euler_depths = [euler_depth(s) for s in euler_steps]
euler_predictions = [euler_integral / s for s in euler_steps]
for measured, predicted in zip(euler_depths, euler_predictions):
    # Crossing happens at a particular phase, so orbit averaging is approximate.
    assert abs(measured / predicted - 1) < 0.10
euler_ratio = euler_depths[1] / euler_depths[0]
assert abs(euler_ratio - 2) < 0.15
euler_coarse = euler_depth(10*nm)


def kicked_ensemble(step, count, max_depth, seed):
    """Columns: depth, residual, boundary part, kick part, early flag, crossed."""
    rng = np.random.default_rng(seed)
    h = step / speed
    x = np.full(count, x_entry)
    p = np.zeros(count)
    work = np.zeros(count)
    kick_part = np.zeros(count)
    early = np.zeros(count, dtype=bool)
    force = -u0 / screen * np.sinh(x / screen)
    G_start = -force[0]**2 / (24 * mass)
    results = []
    total_steps = int(round(max_depth / step))
    for i in range(1, total_steps + 1):
        p += h * force / 2
        x += h * p / mass
        s = np.sinh(x / screen)
        c = np.sqrt(1 + s*s)
        force = -u0 / screen * s
        p += h * force / 2
        dp = np.sqrt(variance0 * step * c) * rng.standard_normal(len(x))
        w = dp * (2*p + dp) / (2*mass)
        p += dp
        work += w
        kick_part += h*h * u0 * c / (6 * mass * screen**2) * w
        raw = p*p / (2*mass) + u0 * (c - 1)
        ledger = E_entry + work
        crossed = ledger >= E_critical
        early |= (raw >= E_critical) & ~crossed
        store = crossed if i < total_steps else np.ones(len(x), dtype=bool)
        if np.any(store):
            G = (p*p * u0 * c / (12 * mass**2 * screen**2)
                 - force**2 / (24*mass))
            boundary = -h*h * (G - G_start)
            table = np.column_stack((np.full(len(x), i*step), raw - ledger,
                                     boundary, kick_part, early, crossed))
            results.append(table[store])
            keep = ~store
            x, p, force = x[keep], p[keep], force[keep]
            work, kick_part, early = work[keep], kick_part[keep], early[keep]
            if len(x) == 0:
                break
    return np.concatenate(results)


def rms(values):
    return math.sqrt(np.mean(values**2))


# Test the kicked residual formula, including the necessity of its kick term.
ledger_steps = [5*nm, 2.5*nm]
ledger_fraction, ledger_rms, boundary_remainder, full_remainder = [], [], [], []
for i, step in enumerate(ledger_steps):
    data = kicked_ensemble(step, 1000, 20*um, 101 + i)
    residual = data[:, 1]
    remainder = residual - data[:, 2] - data[:, 3]
    ledger_rms.append(rms(residual))
    full_remainder.append(rms(remainder))
    boundary_remainder.append(rms(residual - data[:, 2]))
    ledger_fraction.append(full_remainder[-1] / ledger_rms[-1])
assert ledger_fraction[0] < 0.20
assert ledger_fraction[1] < 0.50 * ledger_fraction[0]
assert boundary_remainder[1] > 3 * full_remainder[1]

# First-passage statistics at two steps and from the orbit-averaged integral.
production_steps = [10*nm, 5*nm]
residual_tolerance = 0.05 * E_critical
mean_depths, standard_errors, early_percent = [], [], []
certified_percent, residual_rms = [], []
ensemble_size = 3000
for i, step in enumerate(production_steps):
    data = kicked_ensemble(step, ensemble_size, 2000*um, 201 + i)
    assert np.all(data[:, 5] == 1)
    mean_depths.append(np.mean(data[:, 0]))
    standard_errors.append(np.std(data[:, 0], ddof=1) / math.sqrt(len(data)))
    early_percent.append(100 * np.mean(data[:, 4]))
    certified_percent.append(100*np.mean(np.abs(data[:, 1]) < residual_tolerance))
    residual_rms.append(rms(data[:, 1]))
    # Finite sampling, discrete kicks and incomplete phase averaging contribute.
    assert abs(mean_depths[-1] / theory_depth - 1) < 0.08
    assert certified_percent[-1] > 99
step_ratio = mean_depths[1] / mean_depths[0]
assert abs(step_ratio - 1) < 0.08
assert residual_rms[1] < 0.5 * residual_rms[0]

# A rough stopping estimate uses mean electron density and logarithm five.
stopping_log = 5.0
stopping = (4 * math.pi * Z_ion**2 * charge2**2 * areal * Z_atom / spacing
            * stopping_log / (const.m_e * speed**2))
loss_percent = 100 * stopping * theory_depth / beam_energy
heating0 = variance0 / (2 * mass)
wave_length = 2*math.pi * speed * math.sqrt(mass * screen**2 / u0)
phase_step = (10*nm / speed) * math.sqrt(
    u0 * math.cosh(x_critical/screen) / (mass*screen**2))

print(f"Proton energy: {beam_energy/eV/1e6:.1f} MeV; atomic number Z2: {Z_atom}")
print(f"Plane spacing: {spacing/nm:.3f} nm; screening length: {screen/nm:.3f} nm")
print(f"Areal atom density: {areal*nm**2:.1f} nm^-2")
print(f"Entry position: {x_entry/nm:.3f} nm; critical position: {x_critical/nm:.3f} nm")
print(f"Longitudinal speed: {speed:.5e} m/s")
print(f"Potential scale u0: {u0/eV:.5f} eV; plane barrier: {barrier/eV:.4f} eV")
print(f"Entry transverse energy: {E_entry/eV:.4f} eV")
print(f"Critical transverse energy: {E_critical/eV:.4f} eV = {E_critical:.4e} J")
print(f"Critical angle at centre: {1000*math.sqrt(E_critical/beam_energy):.4f} mrad")
print(f"Central electron density: {density0*nm**3:.3f} nm^-3")
print(f"Local Coulomb logarithm: {coulomb_log:.4f} (dimensionless)")
print(f"Central heating rate: {heating0*um/eV:.5f} eV/um")
print(f"Small-amplitude wavelength: {wave_length/nm:.2f} nm")
print(f"Local phase step at critical position, 10 nm: {phase_step:.4f} rad")
print(f"Unkicked start energy: {near_energy/eV:.4f} eV; depth: 200 um")
for i, step in enumerate(free_steps):
    print(f"Verlet {step/nm:.1f} nm: peak E {raw_peak[i]/eV:.5f} eV; "
          f"raw error {raw_error[i]/eV:.6f} eV; "
          f"corrected error {corrected_error[i]/eV:.6f} eV")
print(f"Observed error orders: raw {raw_order:.3f}, corrected {corrected_order:.3f}")
print(f"Late minus early mean E, 10 nm: {mean_shift/eV:.3e} eV")
for i, step in enumerate(euler_steps):
    print(f"Euler {step/nm:.2f} nm: false depth {euler_depths[i]/um:.3f} um; "
          f"predicted {euler_predictions[i]/um:.3f} um")
print(f"Euler depth ratio on halving step: {euler_ratio:.4f}")
print(f"Euler 10 nm false depth: {euler_coarse/um:.3f} um")
for i, step in enumerate(ledger_steps):
    print(f"Ledger {step/nm:.1f} nm: rms R {ledger_rms[i]/eV:.6f} eV; "
          f"unexplained without kick term {boundary_remainder[i]/eV:.6f} eV; "
          f"with it {full_remainder[i]/eV:.6f} eV")
print(f"Ions per production ensemble: {ensemble_size}")
print(f"Accepted residual limit: {residual_tolerance/eV:.4f} eV")
print(f"Orbit-averaged mean dechannelling depth: {theory_depth/um:.3f} um")
for i, step in enumerate(production_steps):
    print(f"Kicked Verlet {step/nm:.1f} nm: mean depth {mean_depths[i]/um:.3f} um; "
          f"standard error {standard_errors[i]/um:.3f} um")
    print(f"  rms R {residual_rms[i]/eV:.5f} eV; within limit "
          f"{certified_percent[i]:.2f} %; raw crossing before ledger {early_percent[i]:.2f} %")
print(f"Verlet depth ratio on halving step: {step_ratio:.4f}")
print(f"Stopping estimate: logarithm {stopping_log:.1f}; "
      f"loss {loss_percent:.2f} % of beam energy over mean depth")
print("success")
```

Output:

```
Proton energy: 10.0 MeV; atomic number Z2: 20
Plane spacing: 0.200 nm; screening length: 0.020 nm
Areal atom density: 10.0 nm^-2
Entry position: 0.040 nm; critical position: 0.080 nm
Longitudinal speed: 4.37695e+07 m/s
Potential scale u0: 0.48772 eV; plane barrier: 35.7058 eV
Entry transverse energy: 1.3472 eV
Critical transverse energy: 12.8310 eV = 2.0558e-18 J
Critical angle at centre: 1.1327 mrad
Central electron density: 67.383 nm^-3
Local Coulomb logarithm: 2.0231 (dimensionless)
Central heating rate: 0.08880 eV/um
Small-amplitude wavelength: 804.71 nm
Local phase step at critical position, 10 nm: 0.4080 rad
Unkicked start energy: 12.7810 eV; depth: 200 um
Verlet 10.0 nm: peak E 12.88863 eV; raw error 0.107630 eV; corrected error 0.002241 eV
Verlet 5.0 nm: peak E 12.80733 eV; raw error 0.026324 eV; corrected error 0.000137 eV
Verlet 2.5 nm: peak E 12.78755 eV; raw error 0.006546 eV; corrected error 0.000009 eV
Observed error orders: raw 2.008, corrected 4.008
Late minus early mean E, 10 nm: -5.480e-05 eV
Euler 0.50 nm: false depth 24.069 um; predicted 24.094 um
Euler 0.25 nm: false depth 48.197 um; predicted 48.188 um
Euler depth ratio on halving step: 2.0025
Euler 10 nm false depth: 1.260 um
Ledger 5.0 nm: rms R 0.008535 eV; unexplained without kick term 0.012539 eV; with it 0.000048 eV
Ledger 2.5 nm: rms R 0.002228 eV; unexplained without kick term 0.003183 eV; with it 0.000003 eV
Ions per production ensemble: 3000
Accepted residual limit: 0.6416 eV
Orbit-averaged mean dechannelling depth: 40.003 um
Kicked Verlet 10.0 nm: mean depth 40.157 um; standard error 0.603 um
  rms R 0.06013 eV; within limit 100.00 %; raw crossing before ledger 14.63 %
Kicked Verlet 5.0 nm: mean depth 40.128 um; standard error 0.606 um
  rms R 0.01425 eV; within limit 100.00 %; raw crossing before ledger 5.43 %
Verlet depth ratio on halving step: 0.9993
Stopping estimate: logarithm 5.0; loss 4.78 % of beam energy over mean depth
success
```
